# Spin-orbit light couplings from the time-dependent Foldy-Wouthuysen transformation: a program that tests the result

```python
# Result under test: the Foldy-Wouthuysen (FW) Hamiltonian of an electron
# (charge -e) in time-dependent potentials phi, A contains
#   (e hbar/8 m^2 c^2) sigma.(E x pi - pi x E),   pi = p + (e/c) A,
# and hence the quadratic light coupling (e^2 hbar/4 m^2 c^3) sigma.(E x A).
# For a circular wave with B0 = n E0 the net quadratic spin energy of a free
# electron at zero canonical momentum is
#   s (e^2 hbar/4 m^2 c^2 omega) (E0^2 - B0^2) sigma_z,  s = sense of rotation.
# Gaussian units; the dimensionless tests use hbar = m = c = e = 1.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const

# ---------- operator expansion on random block matrices (static case) ------
rng = np.random.default_rng(4)
N = 3


def random_complex():
    return rng.normal(size=(N, N)) + 1j * rng.normal(size=(N, N))


block = random_complex()
block /= np.linalg.norm(block, 2)
v1, v2 = random_complex(), random_complex()
v1, v2 = (v1 + v1.conj().T) / 4, (v2 + v2.conj().T) / 4
zero = np.zeros((N, N))
even = np.block([[v1, zero], [zero, v2]])
odd_unit = np.block([[zero, block], [block.conj().T, zero]])
beta_big = np.diag([1.0] * N + [-1.0] * N)


def comm(a, b):
    return a @ b - b @ a


def expansion_error(c_light):
    rest = c_light**2
    odd = c_light * odd_unit
    exact = np.linalg.eigvalsh(beta_big * rest + odd + even)[N:] - rest
    o2 = odd @ odd
    h_fw = (beta_big @ (o2 / (2 * rest) - o2 @ o2 / (8 * rest**3)) + even
            - comm(odd, comm(odd, even)) / (8 * rest**2))
    return np.max(np.abs(exact - np.linalg.eigvalsh(h_fw[:N, :N])))


err_low, err_high = expansion_error(15.0), expansion_error(30.0)
error_ratio = err_low / err_high
# neglected terms are of order c^-4, so doubling c divides the error by 16
assert 13.5 < error_ratio < 18.5

# ---------- commutators and gauge covariance, symbolic ---------------------
x, y, z, t = sp.symbols('x y z t', real=True)
hb, m, c, e = sp.symbols('hbar m c e', positive=True)
r = (x, y, z)
I = sp.I
sig = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -I], [I, 0]]),
       sp.Matrix([[1, 0], [0, -1]])]
phi = x**2 * y + t * x * z + z**2
A = [y * z + t * x * y, x * t**2 + z**2, x * y * t + y]
psi = sp.Matrix([x * y + z**2 + 1, x**2 + I * y * z])


def curl(F):
    return [sp.diff(F[(i + 2) % 3], r[(i + 1) % 3])
            - sp.diff(F[(i + 1) % 3], r[(i + 2) % 3]) for i in range(3)]


def kinetic(f, vec, j):
    return -I * hb * f.diff(r[j]) + e / c * vec[j] * f


def odd_op(f):
    out = sp.zeros(2, 1)
    for j in range(3):
        out += c * sig[j] * kinetic(f, A, j)
    return out


def inner_op(f):
    # [O, V] + i hbar dO/dt acting on f, with V = -e phi
    V = -e * phi
    return (odd_op(V * f) - V * odd_op(f)
            + I * hb * (odd_op(f).diff(t) - odd_op(f.diff(t))))


def e_field(ph, vec):
    return [-sp.diff(ph, r[j]) - sp.diff(vec[j], t) / c for j in range(3)]


def spin_orbit_parts(f, ph, vec):
    E = e_field(ph, vec)
    linear, quad, rot = sp.zeros(2, 1), sp.zeros(2, 1), sp.zeros(2, 1)
    cE = curl(E)
    for i in range(3):
        j, k = (i + 1) % 3, (i + 2) % 3
        linear += sig[i] * (-I * hb) * (E[j] * f.diff(r[k])
                                        - E[k] * f.diff(r[j]))
        quad += sig[i] * (E[j] * vec[k] - E[k] * vec[j]) * f
        rot += sig[i] * cE[i] * f
    return (e * hb / (4 * m**2 * c**2) * linear,
            e**2 * hb / (4 * m**2 * c**3) * quad,
            I * e * hb**2 / (8 * m**2 * c**2) * rot)


def total(parts):
    return parts[0] + parts[1] + parts[2]


def is_zero(mat):
    return all(sp.expand(entry) == 0 for entry in mat)


double_comm = odd_op(inner_op(psi)) - inner_op(odd_op(psi))
E_sym = e_field(phi, A)
div_E = sum(sp.diff(E_sym[j], r[j]) for j in range(3))
parts = spin_orbit_parts(psi, phi, A)
darwin = e * hb**2 / (8 * m**2 * c**2) * div_E * psi
assert is_zero(-double_comm / (8 * m**2 * c**4) - darwin - total(parts))

pi_squared = sp.zeros(2, 1)
zeeman_part = sp.zeros(2, 1)
B_sym = curl(A)
for j in range(3):
    pi_squared += kinetic(kinetic(psi, A, j), A, j)
    zeeman_part += e * hb / c * B_sym[j] * sig[j] * psi
assert is_zero(odd_op(odd_op(psi)) / c**2 - pi_squared - zeeman_part)

chi = x * y * t
phase = sp.exp(-I * e * chi / (hb * c))
A_new = [A[j] + sp.diff(chi, r[j]) for j in range(3)]
phi_new = phi - sp.diff(chi, t) / c
parts_new = spin_orbit_parts(phase * psi, phi_new, A_new)
back = (total(parts_new) / phase).applyfunc(sp.expand)
assert is_zero(back - total(parts))
quad_back = (parts_new[1] / phase).applyfunc(sp.expand)
assert not is_zero(quad_back - parts[1])   # E x A alone is gauge dependent

# ---------- Dirac propagation in a uniform A(t) ----------------------------
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
alpha = np.array([np.kron([[0, 1], [1, 0]], s) for s in pauli])
beta = np.diag([1, 1, -1, -1]).astype(complex)


def free_spinors(k):
    en = np.sqrt(1 + k @ k)
    lower = np.einsum('j,jab->ab', k, pauli)
    return np.vstack([(en + 1) * np.eye(2), lower]) / np.sqrt(2*en*(en + 1))


def spin_rotation(vector_potential, p, duration, steps):
    """Rotation vector from the Dirac equation and from (1/2) int E x pi dt."""
    edges = np.linspace(0, duration, steps + 1)
    dt = edges[1] - edges[0]
    a_edge = vector_potential(edges)
    a_mid = vector_potential(edges[:-1] + dt / 2)
    k = p + a_mid
    en = np.sqrt(1 + np.sum(k**2, axis=1))
    ham = beta + np.einsum('nj,jab->nab', k, alpha)
    step = (np.cos(en * dt)[:, None, None] * np.eye(4)
            - 1j * (np.sin(en * dt) / en)[:, None, None] * ham)
    state = free_spinors(p + a_edge[0])
    for u in step:
        state = u @ state
    M = free_spinors(p + a_edge[-1]).conj().T @ state
    M = M / np.sqrt(np.linalg.det(M))
    if np.trace(M).real < 0:
        M = -M
    half = np.array([(0.5j * np.trace(s @ M)).real for s in pauli])
    size = np.linalg.norm(half)
    exact = 2 * np.arcsin(size) * half / size
    e_mid = -(a_edge[1:] - a_edge[:-1]) / dt
    formula = 0.5 * np.sum(np.cross(e_mid, k), axis=0) * dt
    return exact, formula


p_test = np.array([0.03, -0.02, 0.04])
w_pulse, amp, ellip = 0.05, 0.06, 0.6
T_pulse = 10 * 2 * np.pi / w_pulse


def pulse(tt):
    env = amp * np.sin(np.pi * tt / T_pulse)**2
    return np.stack([env * np.cos(w_pulse * tt),
                     ellip * env * np.sin(w_pulse * tt), 0 * tt], axis=1)


def ramp(tt):
    return np.stack([0.05 * np.sin(np.pi * tt / 400)**2, 0*tt, 0*tt], axis=1)


rot_pulse, rot_pulse_fw = spin_rotation(pulse, p_test, T_pulse, 50000)
rot_ramp, rot_ramp_fw = spin_rotation(ramp, p_test, 200.0, 8000)
dev_pulse = (np.linalg.norm(rot_pulse - rot_pulse_fw)
             / np.linalg.norm(rot_pulse_fw))
dev_ramp = np.linalg.norm(rot_ramp - rot_ramp_fw) / np.linalg.norm(rot_ramp_fw)
# neglected terms are of relative order (pi/mc)^2, below one percent here
assert dev_pulse < 0.015 and dev_ramp < 0.015

# ---------- circular wave: constant Dirac matrix in the helical frame ------
mp.mp.dps = 40


def quasi_energy(a, w, n, spin, s):
    """Energy/mc^2 of the state whose main part has p_z = 0 and given spin."""
    a, w, n = mp.mpf(a), mp.mpf(w), mp.mpf(n)
    k = n * w
    q = -s * spin * k / 2
    up, dn = q + s * k / 2, -(q - s * k / 2)
    g = s * w / 2
    H = mp.matrix([[1 - g, 0, up, a], [0, 1 + g, a, dn],
                   [up, a, -1 - g, 0], [a, dn, 0, -1 + g]])
    vals, vecs = mp.eigsy(H)
    row = 0 if spin == 1 else 1
    col = max(range(4), key=lambda j: abs(vecs[row, j]))
    return vals[col] + spin * g


def splitting(a, w, n, s=1):
    return quasi_energy(a, w, n, 1, s) - quasi_energy(a, w, n, -1, s)


a_t, w_t = 0.01, 0.001
unit = a_t**2 * w_t / 2
ratios = {n: float(splitting(a_t, w_t, n) / unit) for n in (0, 0.5, 0.8, 1)}
for n, value in ratios.items():
    assert abs(value - (1 - n**2)) < 1e-3
assert abs(splitting(a_t, w_t, 0, -1) + splitting(a_t, w_t, 0, 1)) < 1e-25
for spin in (1, -1):
    assert abs(quasi_energy(a_t, w_t, 1, spin, 1)
               - mp.sqrt(1 + mp.mpf(a_t)**2)) < 1e-25

# ---------- worked example in Gaussian units -------------------------------
hbar, mass = const.hbar * 1e7, const.m_e * 1e3
cl, charge = const.c * 100, const.e * const.c * 10
eV = const.e * 1e7
wavelength_nm, intensity_W = 800.0, 1e14
E_int, p_el = 1e6, 1e-19
omega = 2 * np.pi * cl / (wavelength_nm * 1e-7)
E0 = np.sqrt(4 * np.pi * intensity_W * 1e7 / cl)
A0 = cl * E0 / omega
a0 = charge * A0 / (mass * cl**2)
photon = hbar * omega / eV
zeeman = charge * hbar * E0 / (2 * mass * cl) / eV
so_momentum = charge * hbar * E0 * p_el / (4 * mass**2 * cl**2) / eV
so_internal = charge**2 * hbar * E_int * A0 / (4 * mass**2 * cl**3) / eV
so_quadratic = charge**2 * hbar * E0 * A0 / (4 * mass**2 * cl**3) / eV
B_equiv = charge * E0**2 / (2 * mass * cl * omega)
split = 2 * so_quadratic
period_ps = 2 * np.pi * hbar / (split * eV) * 1e12
rest_eV = mass * cl**2 / eV
w0 = photon / rest_eV
split_dirac = float(splitting(a0, w0, 0)) * rest_eV
split_running = float(splitting(a0, w0, 1)) * rest_eV
rotating = np.array([[-photon / 2, zeeman], [zeeman, photon / 2]])
zeeman_second = np.linalg.eigvalsh(rotating)[0] + photon / 2
assert abs(split_dirac / split - 1) < 1e-4
assert abs(zeeman_second / so_quadratic + 1) < 1e-4
assert abs(split_running) < 1e-9 * split

print(f"FW expansion: error ratio when c is doubled = {error_ratio:.2f}")
print("Pulse and ramp tests, units hbar = m = c = e = 1:")
print(f"  momentum p = {p_test}")
print(f"  pulse: amplitude {amp}, ellipticity {ellip}, frequency {w_pulse}")
print(f"  pulse rotation about z, Dirac = {rot_pulse[2]:.6f} rad")
print(f"  pulse rotation about z, FW    = {rot_pulse_fw[2]:.6f} rad")
print(f"  pulse relative deviation (vector) = {dev_pulse:.2e}")
print(f"  ramp rotation, Dirac = {np.round(rot_ramp, 7)} rad")
print(f"  ramp rotation, FW    = {np.round(rot_ramp_fw, 7)} rad")
print(f"  ramp relative deviation (vector) = {dev_ramp:.2e}")
print(f"Dirac splitting / (a^2 w/2), with a = {a_t}, w = {w_t}:")
for n, value in ratios.items():
    print(f"  B0/E0 = {n}: {value:.5f}   (1 - n^2 = {1 - n**2:.2f})")
print("Worked example, circular polarization:")
print(f"  wavelength = {wavelength_nm:.0f} nm")
print(f"  running-wave intensity = {intensity_W:.1e} W/cm^2")
print(f"  internal field = {E_int:.1e} statV/cm")
print(f"  electron momentum = {p_el:.1e} g cm/s")
print(f"  angular frequency = {omega:.4e} rad/s")
print(f"  photon energy = {photon:.4f} eV")
print(f"  field amplitude E0 = {E0:.4e} statV/cm")
print(f"  vector potential A0 = {A0:.4e} statV")
print(f"  e A0/(m c^2) = {a0:.4e}")
print(f"  Zeeman amplitude for B0 = E0 = {zeeman:.4e} eV")
print(f"  linear coupling E_L x p = {so_momentum:.4e} eV")
print(f"  linear coupling E_int x A = {so_internal:.4e} eV")
print(f"  quadratic coupling E_L x A = {so_quadratic:.4e} eV")
print(f"  second-order Zeeman shift, spin up = {zeeman_second:.4e} eV")
print(f"  spin splitting for B = 0, FW = {split:.5e} eV")
print(f"  spin splitting for B = 0, Dirac = {split_dirac:.5e} eV")
print(f"  equivalent magnetic field = {B_equiv:.4e} G")
print(f"  precession period for B = 0 = {period_ps:.2f} ps")
print(f"  |Dirac splitting|, running wave, below 1e-9 of B = 0 value: "
      f"{abs(split_running) < 1e-9 * split}")
print("OK")
```

Printed output:

```
FW expansion: error ratio when c is doubled = 15.92
Pulse and ramp tests, units hbar = m = c = e = 1:
  momentum p = [ 0.03 -0.02  0.04]
  pulse: amplitude 0.06, ellipticity 0.6, frequency 0.05
  pulse rotation about z, Dirac = 0.025339 rad
  pulse rotation about z, FW    = 0.025447 rad
  pulse relative deviation (vector) = 4.30e-03
  ramp rotation, Dirac = [0.        0.0009961 0.000498 ] rad
  ramp rotation, FW    = [0.     0.001  0.0005] rad
  ramp relative deviation (vector) = 3.91e-03
Dirac splitting / (a^2 w/2), with a = 0.01, w = 0.001:
  B0/E0 = 0: 0.99993   (1 - n^2 = 1.00)
  B0/E0 = 0.5: 0.74994   (1 - n^2 = 0.75)
  B0/E0 = 0.8: 0.35997   (1 - n^2 = 0.36)
  B0/E0 = 1: -0.00000   (1 - n^2 = 0.00)
Worked example, circular polarization:
  wavelength = 800 nm
  running-wave intensity = 1.0e+14 W/cm^2
  internal field = 1.0e+06 statV/cm
  electron momentum = 1.0e-19 g cm/s
  angular frequency = 2.3546e+15 rad/s
  photon energy = 1.5498 eV
  field amplitude E0 = 6.4743e+05 statV/cm
  vector potential A0 = 8.2434e+00 statV
  e A0/(m c^2) = 4.8362e-03
  Zeeman amplitude for B0 = E0 = 3.7476e-03 eV
  linear coupling E_L x p = 6.8614e-06 eV
  linear coupling E_int x A = 1.3997e-05 eV
  quadratic coupling E_L x A = 9.0621e-06 eV
  second-order Zeeman shift, spin up = -9.0620e-06 eV
  spin splitting for B = 0, FW = 1.81241e-05 eV
  spin splitting for B = 0, Dirac = 1.81238e-05 eV
  equivalent magnetic field = 1.5656e+03 G
  precession period for B = 0 = 228.19 ps
  |Dirac splitting|, running wave, below 1e-9 of B = 0 value: True
OK
```
